SIDEBAND FOLDING OF CYCLOSTATIONARY DEVICE NOISE

1. Premises and conventions

A device is pumped into a periodic steady state with period T and angular frequency Ω = 2π/T. A noise source ξ(t) inside it produces a fluctuation y(t) at its output. Angle brackets ⟨…⟩ denote the ensemble mean, avg[…] the average over one period, and a star the complex conjugate. Unless limits are shown, sums run over all integers and integrals over the whole real line. A periodic function f and its Fourier coefficients are related by

f(t) = Σ_m f_m exp(imΩt),   f_m = avg[f(t) exp(−imΩt)].   (1)

Premise 1, the source. The source is real, has zero mean, and is white with a bounded, non-negative, periodic intensity S(t):

⟨ξ(t) ξ(u)⟩ = S(t) δ(t − u),   S(t + T) = S(t).   (2)

Premise 2, the response. The output is linear in the source, with a real kernel that repeats with the pump:

y(t) = ∫ K(t,u) ξ(u) du,   K(t + T, u + T) = K(t,u).   (3)

Premise 3, stability. The kernel is the sum of an instantaneous term h(t) δ(t − u), with h bounded, and a delayed term. The delayed term vanishes for t < u and is bounded by a constant times exp(−λ(t − u)), with λ > 0. Either term may be absent. Once the delta functions are integrated out, this bound makes the integrals over the kernel absolutely convergent, so their order may be exchanged.

The output noise is defined as the two-sided spectrum of the correlation averaged over t:

P(ω) = ∫ avg[⟨y(t + τ) y(t)⟩] exp(−iωτ) dτ.   (4)

2. The output correlation

Predict: by (3), the product y(t + τ) y(t) contains integrals over two source times. How many remain after the ensemble mean?

One remains, because the delta function in (2) sets the two times equal:

⟨y(t + τ) y(t)⟩ = ∫ K(t + τ, u) K(t,u) S(u) du.   (5)

Shifting both t and u by T leaves the integrand unchanged. The correlation is therefore periodic in t, which is what cyclostationary means, and the average in (4) may be taken over any period.

3. From the output time to the source time

Define the spectrum of the response to an impulse applied at time u, with its phase referred to u:

G(u,ω) = ∫ K(t,u) exp(−iω(t − u)) dt.   (6)

Premise 2 makes G periodic in u, and Premise 3 makes it bounded. Insert (5) into (4), put t′ = t + τ, and split the exponential:

exp(−iωτ) = exp(−iω(t′ − u)) exp(iω(t − u)).

The integral over t′ gives G(u,ω), leaving

P(ω) = (1/T) ∫₀ᵀ dt ∫ du F(t,u),
F(t,u) = S(u) G(u,ω) K(t,u) exp(iω(t − u)).   (7)

Predict: the integral over t would give G* if it covered the whole line, but it covers one period. Where can the other periods come from?

They come from the integral over u. Cut the u axis into periods by writing u = u′ + nT, with 0 ≤ u′ < T. Since F is unchanged when both arguments shift by T,

F(t, u′ + nT) = F(t − nT, u′).

As t runs over one period and n over the integers, t − nT covers the real line once. The two ranges can thus be swapped: u′ runs over one period and t over the whole line. Because K is real, the integral over t is now G*, and

P(ω) = avg[|G(u,ω)|² S(u)].   (8)

Hence P is real and non-negative. A real K also gives G(u,−ω) = G(u,ω)*, so P is even in ω, and the one-sided noise density per hertz is 2P.

4. The conversion coefficients

Sideband k is the frequency ω_k = ω + kΩ. Define H_k as the complex amplitude that appears at the output frequency ω when the input is exp(iω_k t).

Predict: H_k will be a Fourier coefficient of G. Will it have index k or −k in the convention (1)?

Put this input into (3). The output is exp(iωt) p(t), with

p(t) = ∫ K(t,u) exp(−iω(t − u)) exp(ikΩu) du.

The integrand is unchanged when t and u both shift by T, so p is periodic. The output thus consists of lines spaced by Ω, and the line at ω has amplitude avg[p]. Swapping the ranges as in Section 3 and using (6) gives

H_k = avg[G(u,ω) exp(ikΩu)],
G(u,ω) = Σ_k H_k exp(−ikΩu).   (9)

The index is −k: the device must lower the frequency by kΩ to bring sideband k to ω.

5. The folding sum

Predict: when (9) is inserted into (8), which coefficient of S multiplies H_k H_l*?

Multiplying the series by its conjugate gives

|G|² = Σ_k Σ_l H_k H_l* exp(−i(k − l)Ωu).

By (1), the average of S(u) times this exponential is S_(k−l). The result is the sideband folding sum,

P(ω) = Σ_k Σ_l H_k S_(k−l) H_l*.   (10)

To justify averaging term by term, let G_N be the series (9) cut to |k| ≤ N. The finite sum with |k|, |l| ≤ N is then P_N = avg[|G_N|² S], and it involves S_m up to |m| = 2N. Apply the triangle inequality to the root mean square weighted by S, replace S by its upper bound S_max, and use Parseval's theorem:

(√P_N − √P)² ≤ avg[|G − G_N|² S] ≤ S_max Σ_(|k|>N) |H_k|².   (11)

Since G is bounded, Σ_k |H_k|² = avg[|G|²] is finite and its tail tends to zero. Thus P_N tends to P, and (10) holds as this limit under Premises 1 to 3. For several mutually uncorrelated sources the cross terms in the output correlation vanish, so each source adds its own sum (10).

6. What the off-diagonal terms mean

Predict: does a white source have uncorrelated sidebands?

Take the amplitude of sideband k over one period, X_k = ∫₀ᵀ ξ(t) exp(−iω_k t) dt. Equation (2) gives

⟨X_k X_l*⟩ = ∫₀ᵀ S(t) exp(−i(k − l)Ωt) dt = T S_(k−l).

All sidebands have the same mean square T S_0, and two sidebands m apart have the correlation coefficient S_m/S_0. They are all uncorrelated precisely when S is constant. Keeping just the terms k = l in (10) gives

P_diag = S_0 Σ_k |H_k|² = avg[S] avg[|G|²].   (12)

Dropping the correlations is therefore the same as replacing the source by a stationary one of equal mean intensity.

7. Memoryless conversion

Let y(t) = h(t) ξ(t), with h real and periodic, so that K(t,u) = h(t) δ(t − u).

Predict: does P depend on ω?

It does not. Equation (6) gives G(u,ω) = h(u), and (9) gives H_k = h_(−k) and H_l* = h_l. Equating (10) with (8),

P = Σ_k Σ_l h_(−k) S_(k−l) h_l = avg[h(t)² S(t)].   (13)

The same result follows directly from (2): the output correlation is h(t)² S(t) δ(t − u), and (4) turns it into the period average.

Predict: for h = 1 + cos Ωt and S = S_0 [1 + cos(Ωt − φ)], which phase φ gives the least noise?

Here H_0 = 1, H_(±1) = 1/2 and S_(±1) = (S_0/2) exp(∓iφ). The three diagonal terms add to 3S_0/2. The four terms with k − l = ±1 each have magnitude S_0/4 and add to S_0 cos φ. Thus

P = S_0 (3/2 + cos φ).

The minimum is at φ = π, where the source is strongest while h vanishes. Sideband correlations can lower the noise or raise it.

8. Shot noise of a pumped Schottky junction

Take a model junction at temperature Θ with the current law

I = I_s [exp(V/U) − 1],   U = k_B Θ/q,

where I_s is the saturation current, k_B the Boltzmann constant and q the elementary charge. Assume that the current consists of two independent Poisson flows of instantaneous pulses of charge q. The forward flow has mean current I_s exp(V/U) and the backward flow I_s, both evaluated on the noise-free voltage V(t).

Predict: the two currents subtract. Do their noise intensities subtract too?

They add, as variances of independent variables do. A Poisson count has a variance equal to its mean, so a flow of mean current I′ carries, in a short time Δt, a charge of variance qI′Δt. Separate intervals are independent, which gives the form (2), and by (2) that variance is SΔt. The intensity and the conductance g = dI/dV are therefore

S(t) = qI_s [exp(V(t)/U) + 1],
g(t) = (I_s/U) exp(V(t)/U).   (14)

Place a constant capacitance C in parallel with the junction. Connect both to a generator whose internal resistance is R at all frequencies, and let its electromotive force be V + R(I + C dV/dt), so that it sustains

V(t) = V_dc + V_p cos Ωt.

Write B_m(a) for the modified Bessel function of the first kind, whose generating function is exp(a cos θ) = Σ_m B_m(a) exp(imθ). With δ_m0 the Kronecker symbol, (14) gives

g_m = (I_s/U) exp(V_dc/U) B_m(V_p/U),
S_m = qU g_m + qI_s δ_m0.   (15)

Let y be the junction voltage fluctuation caused by shot noise, and count ξ as current injected into the junction node. To first order in y, Kirchhoff's current law reads

C dy/dt + [g(t) + 1/R] y = ξ(t).   (16)

A unit impulse at time u raises y by 1/C, after which y decays. For t > u,

K(t,u) = (1/C) exp(−(1/C) ∫ᵤᵗ [g(t′) + 1/R] dt′).

Because g is periodic and positive, Premises 2 and 3 hold with λ = 1/(RC).

Predict: must (16) be solved once for each input sideband to find all the H_k?

A single solution for G suffices. Differentiate (6) with respect to u. The lower limit t = u contributes −1/C, and the integrand contributes [(g + 1/R)/C + iω] G. Hence

−C ∂G/∂u + [g(u) + 1/R + iωC] G = 1.

Insert (9) and collect the coefficient of exp(−ikΩu):

Σ_l g_(l−k) H_l + (1/R + iω_k C) H_k = δ_k0.   (17)

For C = 0, equation (16) is memoryless, with h(t) = R/[1 + R g(t)]. Then (17) still holds, since (g + 1/R) h = 1.

Predict: for C = 0, is P above or below P_diag?

Expand the product [h(t)² − h(u)²][S(t) − S(u)] and average over both t and u. By (12) and (13) the result is 2(P − P_diag). As V rises, S rises and h falls, so the product is negative wherever V(t) ≠ V(u). For a nonzero pump, P is below P_diag: the junction shunts its own noise most strongly when that noise is greatest.

9. Numerical illustration: a GaAs mixer pumped at 100 GHz

Take Θ = 300 K, Ω/2π = 100 GHz, an output frequency ω/2π = 5 GHz, V_dc = 0.62 V and V_p = 0.1 V. The assumed model parameters are I_s = 1 × 10⁻¹⁵ A, R = 200 ohms, a junction area A = 4 µm² and a fixed depletion width w = 50 nm. The results below belong to this model.

The static dielectric constant of GaAs is ε_r = 12.87 (compiled value, Rakita 2019). With ε₀ the vacuum permittivity, C = ε_r ε₀ A/w = 9.12 fF and ΩRC = 1.15. The product Rg peaks at 9.64. From (15), adjacent sidebands have the correlation coefficient S_1/S_0 = 0.858.

Cut both the system (17) and the sum (10) to |k|, |l| ≤ N. Solving for the H_k and summing gives these one-sided densities 2P, in V²/Hz:

N = 1:   2.230 × 10⁻¹⁹ with C,   1.474 × 10⁻¹⁹ for C = 0
N = 2:   2.427 × 10⁻¹⁹ with C,   1.749 × 10⁻¹⁹ for C = 0
N = 4:   2.453 × 10⁻¹⁹ with C,   1.628 × 10⁻¹⁹ for C = 0
N = 8:   2.450 × 10⁻¹⁹ with C,   1.626 × 10⁻¹⁹ for C = 0
N = 12:   2.450 × 10⁻¹⁹ with C,   1.626 × 10⁻¹⁹ for C = 0

In both columns the last two rows agree to one part in a thousand.

Predict: which column can be checked without any Fourier coefficients?

The column for C = 0 can, through (13). Direct integration gives 2 avg[h²S] = 1.626 × 10⁻¹⁹ V²/Hz, which matches its N = 12 entry to one part in ten thousand. Dropping the correlations gives 2P_diag = 1.86 × 10⁻¹⁸ V²/Hz, too large by a factor of 11.5, in agreement with the inequality of Section 8.

With the capacitance included and N = 12, the diagonal terms alone give 1.46 × 10⁻¹⁸ V²/Hz. This is 5.96 times the full folding sum, which puts the shot noise of the model mixer at 2.45 × 10⁻¹⁹ V²/Hz at 5 GHz.